# Choosing a Magnus propagator and time step for driven few-level systems

A resonantly driven two-level system is followed for 300 drive periods with 16 time steps per period. The classical fourth-order Runge–Kutta method (RK4) loses 1.6% of the squared norm. The fourth-order Magnus method keeps it to rounding level (about $10^{-14}$ in this run, about $10^{-12}$ in the runs with finer steps). With only two steps per period the Magnus norm is still correct to about $10^{-14}$, yet the state vector is wrong by 0.72, where the correct vector has length 1. Norm conservation and accuracy are therefore separate matters, and a choice of propagator and time step has to address both.

## What the setting does

Programs that propagate electronic states in real time offer a choice of propagator and a step $h$. The analysis here uses $\hbar=1$, an orthonormal finite basis and a prescribed Hermitian $H(t)$:
$$
i\dot\psi=H(t)\psi,\qquad \dot\psi=A(t)\psi,\qquad A=-iH,\quad A^\dagger=-A .
$$
The Magnus method evaluates $A$ at the two Gauss times of the step,
$$
A_{1,2}=A\!\left(t+\left(\tfrac12\mp\tfrac{\sqrt3}{6}\right)h\right),
$$
and sets $\psi(t+h)\approx e^{\Omega_{[4]}}\psi(t)$ with
$$
\Omega_{[4]}=\frac h2(A_1+A_2)-\frac{\sqrt3}{12}h^2[A_1,A_2].
$$
The first term averages the Hamiltonian. The second accounts for Hamiltonians at different times not commuting.

## Where the formula comes from

Replace $A$ by $\varepsilon A$ to count powers. Iterating the integral equation for the propagator gives $U=1+\varepsilon P_1+\varepsilon^2P_2+\dots$, where
$$
P_1=\int A(t_1)\,dt_1,\qquad P_2=\iint_{t_1>t_2}A(t_1)A(t_2)\,dt_1dt_2 .
$$
Write $\log U=\varepsilon\Omega_1+\varepsilon^2\Omega_2+\dots$. Since $\log(1+X)=X-X^2/2+\dots$, we have $\Omega_1=P_1$ and $\Omega_2=P_2-P_1^2/2$. Splitting the square of integration into its two time orderings gives
$$
P_1^2=\iint_{t_1>t_2}\bigl[A(t_1)A(t_2)+A(t_2)A(t_1)\bigr]dt_1dt_2,
$$
and hence
$$
\Omega_2=\frac12\iint_{t_1>t_2}[A(t_1),A(t_2)]\,dt_1dt_2 .
$$

Let $s$ be the time measured from the middle of the step, and expand $A=a_0+a_1s+a_2s^2+a_3s^3+O(s^4)$, which holds if $A$ has four continuous derivatives. Exchanging the ends of the step, $h\to-h$, turns $U$ into $U^{-1}$ and $\log U$ into $-\log U$. This holds for each power of $\varepsilon$, so every $\Omega_n$ contains only odd powers of $h$ up to the remainder.

For the first term, $\int_{-h/2}^{h/2}s^2ds=h^3/12$, so
$$
\Omega_1=ha_0+\frac{h^3}{12}a_2+O(h^5).
$$
For the second, $[a_0+a_1s_1,a_0+a_1s_2]=-(s_1-s_2)[a_0,a_1]$. The integral of $s_1-s_2$ over $s_1>s_2$ is $\int_0^h u(h-u)\,du=h^3/6$. The $h^4$ term is excluded by parity, so
$$
\Omega_2=-\frac{h^3}{12}[a_0,a_1]+O(h^5).
$$
For constant $A$ the propagator is $e^{\varepsilon ha_0}$, and all $\Omega_n$ with $n\ge2$ vanish. A nonzero contribution thus needs at least one factor $a_js^j$ with $j\ge1$, which makes $\Omega_n$ at least of order $h^{n+1}$. For $n=3$ the power $h^4$ is again excluded by parity. All terms from $n=3$ on are therefore $O(h^5)$.

The Gauss times are $s=\mp c$ with $c=\sqrt3h/6$ and $c^2=h^2/12$. In the sum $A_1+A_2$ the odd terms cancel:
$$
\frac h2(A_1+A_2)=ha_0+\frac{h^3}{12}a_2+O(h^5).
$$
In the commutator, the terms linear in $c$ are $[a_0,ca_1]+[-ca_1,a_0]=2c[a_0,a_1]$. The quadratic ones, $[a_0,c^2a_2]+[c^2a_2,a_0]-c^2[a_1,a_1]$, vanish. Hence
$$
[A_1,A_2]=\frac{h}{\sqrt3}[a_0,a_1]+O(h^3),\qquad
-\frac{h^3}{12}[a_0,a_1]=-\frac{\sqrt3}{12}h^2[A_1,A_2]+O(h^5).
$$
The exponent is correct up to $O(h^5)$. In a three-level test, halving $h$ from 0.4 to 0.2 reduced its error from $3.95\times10^{-5}$ to $1.24\times10^{-6}$, an observed order of 4.99. Without the commutator the order was 3.00.

For two levels the step has a geometric form. Let $H=\tfrac12\mathbf b\cdot\boldsymbol\sigma$. From $[\mathbf b_1\cdot\boldsymbol\sigma,\mathbf b_2\cdot\boldsymbol\sigma]=2i(\mathbf b_1\times\mathbf b_2)\cdot\boldsymbol\sigma$ it follows that $[A_1,A_2]=-\tfrac i2(\mathbf b_1\times\mathbf b_2)\cdot\boldsymbol\sigma$. Therefore $\Omega_{[4]}=-\tfrac i2\boldsymbol\theta\cdot\boldsymbol\sigma$ with
$$
\boldsymbol\theta=\frac h2(\mathbf b_1+\mathbf b_2)-\frac{\sqrt3}{12}h^2\,\mathbf b_1\times\mathbf b_2 .
$$
The step rotates the Bloch vector by $|\boldsymbol\theta|$ about $\boldsymbol\theta$. If the field stays in the $xz$ plane, the commutator supplies a rotation component along $y$ that averaging cannot produce.

## Why the norm is kept at any step

Because $A_1$ and $A_2$ are anti-Hermitian,
$$
[A_1,A_2]^\dagger=A_2^\dagger A_1^\dagger-A_1^\dagger A_2^\dagger=A_2A_1-A_1A_2=-[A_1,A_2].
$$
So $\Omega_{[4]}^\dagger=-\Omega_{[4]}$ for real $h$, and $(e^{\Omega_{[4]}})^\dagger e^{\Omega_{[4]}}=e^{-\Omega_{[4]}}e^{\Omega_{[4]}}=1$. No smallness of $h$ was used. In floating-point arithmetic rounding remains, as does any error in evaluating the exponential.

Unitarity also controls how errors accumulate. For anti-Hermitian $X,Y$,
$$
e^X-e^Y=\int_0^1e^{sX}(X-Y)e^{(1-s)Y}ds,\qquad \|e^X-e^Y\|\le\|X-Y\|,
$$
so the $O(h^5)$ error of the exponent gives a step error of at most $Ch^5$. With approximate steps $S_k$ and true steps $U_k$,
$$
S_N\cdots S_1-U_N\cdots U_1=\sum_{k=1}^N S_N\cdots S_{k+1}(S_k-U_k)U_{k-1}\cdots U_1 .
$$
The outer factors have norm 1. Over a time $T=Nh$ the error is at most $NCh^5=CTh^4$.

## What the bound $\pi$ means

The full Magnus series over an interval converges if
$$
L=\int\|H(t)\|\,dt<\pi ,
$$
where $\|H\|$ is the largest absolute eigenvalue. To prove it, let $\dot Y=\varepsilon AY$, $Y=1$ at the start, with complex $\varepsilon$. Follow $y=Yx$ for a fixed unit vector $x$, measuring angles with the real inner product $\mathrm{Re}\langle x,y\rangle$. The direction $u=y/\|y\|$ obeys
$$
\dot u=\varepsilon Au-u\,\mathrm{Re}\langle u,\varepsilon Au\rangle .
$$
This is $\varepsilon Au$ with its component along $u$ removed, so $\|\dot u\|\le|\varepsilon|\|A\|$, and $u$ turns by at most $|\varepsilon|L$. If $Yx=\lambda x$, the angle turned through is at least $|\arg\lambda|$. Hence $|\arg\lambda|\le|\varepsilon|L$.

For $|\varepsilon|<\pi/L$ no eigenvalue of $Y$ is negative, and none is zero because $Y$ is invertible. In
$$
\log Y=\int_0^1(Y-1)\,[1+s(Y-1)]^{-1}ds
$$
the inverse could fail only for an eigenvalue $\lambda=1-1/s\le0$, so it exists. Thus $\log Y$ is analytic in $\varepsilon$ in a disc of radius $\pi/L>1$, and its Taylor series, whose terms are the $\Omega_n$, converges at $\varepsilon=1$. In a three-level test with $L=2.26$, the largest eigenvalue angle found over twelve phases of $\varepsilon$ was 1.96.

Subtracting a scalar $\mu(t)$ from $H$ changes the propagator by a phase and affects $\Omega_1$ alone. With $\mu$ at the centre of the spectrum, $\|H\|$ may be replaced by $(E_{\max}-E_{\min})/2$.

The bound is sufficient, not necessary: for constant $H$ the series ends after $\Omega_1$ whatever $L$ is. Still, $\pi$ cannot be replaced by a larger universal number. Take $H=\tfrac g2(\cos t\,\sigma_x+\sin t\,\sigma_y)$ for $0\le t\le2\pi$, where $L=\pi g$. Setting $\psi=e^{-it\sigma_z/2}\phi$ gives the constant Hamiltonian $\tfrac12(g\sigma_x-\sigma_z)$ for $\phi$. Since $e^{-i\pi\sigma_z}=-1$,
$$
U=-e^{-i\pi(g\sigma_x-\sigma_z)}=-e^{-i\pi rM},\quad r=\sqrt{1+g^2},\quad M=\frac{g\sigma_x-\sigma_z}{r}.
$$
From $M^2=1$ we have $-1=e^{i\pi M}$, and the logarithm that vanishes at $g=0$ is
$$
\log U=-i\pi(r-1)M=-i\pi\left(1-\frac1{\sqrt{1+g^2}}\right)(g\sigma_x-\sigma_z).
$$
It is singular at $g=\pm i$, so its power series has radius 1 and diverges for $g>1$, that is, for $L>\pi$. At $g=0.8$ the error of the summed series fell from 0.052 at order 10 to 0.0040 at order 20. At $g=1.2$ it rose from 3.7 to 16.3, although $\log U$ itself is well defined there.

## How fast the RK4 norm drifts

Let $a$ be $A$ at mid-step, and write its values at the start and end as $a-\delta+\kappa$ and $a+\delta+\kappa$. For smooth $H$, $\delta=O(h)$ and $\kappa=O(h^2)$. Composing the four stages gives the step matrix
$$
\begin{aligned}
R={}&1+\tfrac h6(6a+2\kappa)+\tfrac{h^2}6\bigl(3a^2+[\delta,a]+\{a,\kappa\}\bigr)\\
&+\tfrac{h^3}{12}\bigl(2a^3+[\delta,a^2]+\{a^2,\kappa\}\bigr)\\
&+\tfrac{h^4}{24}(a+\delta+\kappa)a^2(a-\delta+\kappa),
\end{aligned}
$$
where $\{x,y\}=xy+yx$. Split $R=P+Q$ into Hermitian and anti-Hermitian parts. Counting the orders of $\delta$ and $\kappa$,
$$
\begin{aligned}
P&=1+\tfrac{h^2}2a^2+\tfrac{h^2}6\{a,\kappa\}+\tfrac{h^3}{12}[\delta,a^2]+\tfrac{h^4}{24}a^4+O(h^6),\\
Q&=ha+\tfrac h3\kappa+\tfrac{h^2}6[\delta,a]+\tfrac{h^3}6a^3+O(h^5).
\end{aligned}
$$
Then $R^\dagger R=(P-Q)(P+Q)=P^2-Q^2+[P,Q]$.

- **Order 2:** $h^2a^2-h^2a^2=0$.
- **Order 3:** $\tfrac{h^3}2[a^2,a]=0$.
- **Order 4:** $P^2$ gives $\tfrac{h^2}3\{a,\kappa\}+\tfrac{h^3}6[\delta,a^2]+(\tfrac1{12}+\tfrac14)h^4a^4$. $Q^2$ gives $\tfrac{h^2}3\{a,\kappa\}+\tfrac{h^3}6\{a,[\delta,a]\}+\tfrac13h^4a^4$. They are equal, because $\{a,[\delta,a]\}=[\delta,a^2]$.
- **Order 5:** $[P,Q]$ gives $\tfrac{h^3}6([\{a,\kappa\},a]+[a^2,\kappa])+\tfrac{h^4}{12}([[\delta,a^2],a]+[a^2,[\delta,a]])$. The first bracket vanishes since $[\{a,\kappa\},a]=\kappa a^2-a^2\kappa$. In the second, $\delta a^3-a^2\delta a-a\delta a^2+a^3\delta$ meets its negative.

Thus $R^\dagger R=1+O(h^6)$ per step, and the drift over a fixed time is $O(h^5)$.

The sixth order survives already for a constant energy $E$. With $x=Eh$,
$$
|R|^2=\left(1-\frac{x^2}2+\frac{x^4}{24}\right)^2+\left(x-\frac{x^3}6\right)^2=1-\frac{x^6}{72}+\frac{x^8}{576}.
$$
The norm decays for $0<|x|<2\sqrt2\approx2.83$ and grows beyond. The squared-norm factor per step is 0.52 at $x=2.7$ and 1.42 at $x=2.9$, so a small component at high energy can ruin a run.

The sign is fixed only for constant $H$. For time-dependent $H$ the sixth order has further terms, among them $-h^2\kappa^2/9$ from $-Q^2$, which is non-negative because $\kappa$ is anti-Hermitian, and the total can be a gain. If the model below is driven with $\cos 2t$ instead of $\cos t$, the RK4 squared norm rises by $3.8\times10^{-6}$ over 100 drive periods at 32 steps per period and by $1.2\times10^{-7}$ at 64, again order 5.

## Reading the example

The model is $H=\tfrac12\sigma_z+0.5\cos t\,\sigma_x$, with energy in units of the level splitting and time in its inverse. It starts in the lower level, and no rotating-wave approximation is made. State error means the length of the difference from a high-accuracy reference vector, phase included.

| Steps per period | RK4 norm² − 1 | RK4 state error | Magnus state error |
|---|---|---|---|
| 16 | $-1.6\times10^{-2}$ | $3.8\times10^{-2}$ | $1.5\times10^{-2}$ |
| 32 | $-5.2\times10^{-4}$ | $2.4\times10^{-3}$ | $9.3\times10^{-4}$ |
| 128 | $-5.2\times10^{-7}$ | $9.5\times10^{-6}$ | $3.6\times10^{-6}$ |

Between 64 and 128 steps both state errors have observed order 4.00, and the RK4 drift has order 5.00. The Magnus squared norm stays within $1.4\times10^{-12}$ of 1 in these runs.

At 128 steps the RK4 length is off by half the squared-norm drift, $2.6\times10^{-7}$, about 37 times less than the state error. Most of the error is in direction and phase, which the norm does not show. Nor does renormalizing repair the state. At 16 steps the RK4 upper population is 0.472, against a reference of 0.443. Dividing by the squared norm, $0.472/0.984=0.480$, moves it further away.

The two-step run has $h=\pi$. The largest $\|H\|$ is $\sqrt{0.5^2+0.5^2}=0.707$, so $L\le0.707\pi=2.22<\pi$ for each step. The full series converges on each step, but the method keeps only its first two terms, and at this step length the omitted terms are large. The quadrature is the smaller fault: with $\Omega_1+\Omega_2$ integrated exactly the error after one period is still 0.685, with exact terms through $\Omega_3$ it is 0.18, and through $\Omega_{10}$ it is 0.003. For the method itself the state error is already 0.71 after the first period. It does not grow steadily from there: at the ends of later periods it lies anywhere between 0.05 and 2.00, and the final 0.72 is one value in this range. A small error at a single time would therefore not show that the step is adequate.

## Choosing the propagator and the step

**Converge the observable, not the norm.** If the error of an observable is $Kh^4$, results at $h$ and $h/2$ differ by $\tfrac{15}{16}Kh^4$, and the finer one has error $\tfrac1{16}Kh^4$, one fifteenth of the difference. For the Magnus upper population at 64 and 128 steps this gives $(0.44300249-0.44294945)/15=3.5\times10^{-6}$. The actual error is $0.44294945-0.44294592=3.5\times10^{-6}$.

**Use the spectral width as a starting point.** Keeping $h(E_{\max}-E_{\min})/2$ below $\pi$ throughout the step guarantees a convergent series. For Magnus this is neither a limit nor a guarantee of accuracy: with constant $H$ the step is exact for any $h$, while the two-step run meets the condition and is still wrong. Vary $h$ until the observable converges. For RK4, also keep $|E|h$ well below 2.83 for every energy in the basis; centring the spectrum at zero helps.

**Weigh the cost.** In this model, at equal step, the RK4 state error is about 2.6 times larger. Fourth-order scaling means RK4 needs a step shorter by $2.6^{1/4}\approx1.3$ to match. Magnus needs a commutator and an exponential per step, RK4 four matrix–vector products. For few levels the exponential is cheap; for a large basis the balance must be measured.

**Evaluate the exponential tightly.** For constant $H$, RK4 is the Taylor polynomial of $e^{-iHh}$ cut after the fourth power. A Magnus step with its exponential cut there is then identical to RK4 and has the same norm loss. For time-dependent $H$ each eigenvalue $x$ of $i\Omega_{[4]}$ gives the factor $1-x^6/72+x^8/576$, so the loss is again of order $h^6$ per step, though in general not equal to the RK4 drift, which for time-dependent $H$ can have either sign.

**Check the assumptions.** A pulse that switches abruptly inside a step breaks the Taylor expansion; place step boundaries at the switching times. In mean-field dynamics $H$ depends on the state and must be predicted at the Gauss times. Any Hermitian prediction keeps the step unitary, but a prediction error $O(h^q)$ changes the exponent by at most $O(h^{q+1})$, so $q\ge4$ guarantees a local error of $O(h^5)$. With $q=3$ one order is generally lost, unless the leading errors at the two Gauss times cancel in $A_1+A_2$, as they do for quadratic interpolation through the start, middle and end of the step. An absorbing potential makes $H$ non-Hermitian, and norm loss is then part of the model.

The remaining values are in the numerical output below.

## Calculated quantities

```
3-level exponent defect, h=0.4: 3.948e-05
3-level exponent defect, h=0.2: 1.241e-06
local order with commutator: 4.992
local order without commutator: 2.995
largest ||U^dagger U - 1||, h=0.2,1,5: 1.5e-15
rotation vector, t=0.4, h=0.7: 0.501761 0.019351 0.700000 rad
3-level integral of ||H||, t=0..2: 2.2641
largest eigenvalue angle: 1.9567 rad
rotating field, largest term error to order 20: 4.8e-10
g=0.8: integral of ||H|| = 2.5133
g=0.8: series error at order 10, 20: 0.0519, 0.0040
g=1.2: integral of ||H|| = 3.7699
g=1.2: series error at order 10, 20: 3.6816, 16.3075
RK4 first nonzero order of R^dagger R - 1: 6
RK4 squared-norm factor per step, E*h=0.5: 0.99978977
RK4 squared-norm factor per step, E*h=2.7: 0.52245044
RK4 squared-norm factor per step, E*h=2.9: 1.42339854
coupling: 0.5 (level splitting = 1)
total time: 1884.956 (1/splitting)
largest ||H||: 0.70711; pi/||H||max: 4.4429
reference upper population: 0.44294592
steps/period 16: h=0.39270
  norm^2-1: Magnus 1.2e-14, RK4 -1.6225e-02
  state error: Magnus 1.505e-02, RK4 3.830e-02
  upper population: Magnus 0.45769544, RK4 0.47199170
steps/period 32: h=0.19635
  norm^2-1: Magnus 1.0e-12, RK4 -5.2490e-04
  state error: Magnus 9.283e-04, RK4 2.425e-03
  upper population: Magnus 0.44385428, RK4 0.44506911
steps/period 64: h=0.09817
  norm^2-1: Magnus 7.9e-13, RK4 -1.6518e-05
  state error: Magnus 5.782e-05, RK4 1.519e-04
  upper population: Magnus 0.44300249, RK4 0.44308684
steps/period 128: h=0.04909
  norm^2-1: Magnus 1.4e-12, RK4 -5.1705e-07
  state error: Magnus 3.611e-06, RK4 9.500e-06
  upper population: Magnus 0.44294945, RK4 0.44295497
order of Magnus state error, 64 to 128: 4.001
order of RK4 state error, 64 to 128: 3.999
order of RK4 norm drift, 64 to 128: 4.998
Magnus, 2 steps/period: norm^2-1 = -1.5e-14, state error = 0.7171
```
